Boron drainage from CoFeB into an ideal cap sink: a guided chain of problems

A CoFeB film of thickness d lies between MgO and a cap. Depth x runs from the MgO face, x = 0, to the cap face, x = d. The boron concentration is c(x,t), counted per volume, and the flux J is positive towards the cap.

The model rests on these premises:
- The boron starts uniform, c = c₀, and the anneal begins at t = 0.
- Boron moves by Fick's law, J = −D ∂c/∂x, with D constant in depth, time and concentration.
- Concentration varies with depth alone, d stays fixed, and no boron is created or bound inside the film.
- MgO passes no boron.
- The cap is an ideal sink: it holds c = 0 at x = d for all t > 0.

The goal is the mean fraction of boron left, f(t) = (1/d) ∫₀ᵈ c(x,t)/c₀ dx. At each pause, write down your prediction before reading on.

PROBLEM 1. From stack to equation

Turn the premises into an equation with boundary conditions for u = c/c₀. Find the rate of change of f, and show that D, t and d enter f in one combination.

Solution. In a thin slice, boron changes by what flows in minus what flows out, so ∂c/∂t = −∂J/∂x. Inserting Fick's law and dividing by c₀ gives

∂u/∂t = D ∂²u/∂x².

The blocked face has J = 0, hence ∂u/∂x = 0 at x = 0. The sink gives u = 0 at x = d. The start is u = 1 inside the film.

Averaging the equation over the film leaves the slopes at the two faces, and the one at MgO vanishes:

df/dt = (D/d) ∂u/∂x at x = d.

By the maximum principle u stays between 0 and 1. As u falls to 0 at the cap, the slope there cannot be positive, so f cannot rise.

Now measure depth and time in the film's own units, z = x/d and θ = Dt/d². The problem becomes

∂u/∂θ = ∂²u/∂z², with ∂u/∂z = 0 at z = 0, u = 0 at z = 1, and u = 1 at the start.

No parameter is left, so f depends on D, t and d through θ alone.

Pause and predict. Some profiles shrink without changing shape. The slowest of them is flat at MgO and zero at the cap. How much of a full cosine wave fits into the film?

PROBLEM 2. The shapes that keep their form

Find all solutions of the form u = X(z) T(θ) that obey both boundary conditions.

Solution. Inserting the product and dividing by XT gives T′/T = X″/X. The left side depends on θ and the right side on z, so both equal a constant λ.

The sign of λ follows from multiplying X″ = λX by X and integrating over the film:

λ ∫₀¹ X² dz = [X X′]₀¹ − ∫₀¹ X′² dz = −∫₀¹ X′² dz.

The bracket vanishes because X′ = 0 at MgO and X = 0 at the cap. Thus λ ≤ 0. If λ were 0, X would be constant, and the sink would make it zero everywhere. So λ = −k² with k > 0.

The solution that is flat at z = 0 is X = cos(kz). The sink demands cos k = 0, which gives

kₙ = (2n+1)π/2, n = 0, 1, 2, …

Each shape decays as exp(−kₙ²θ). For n = 0 the argument of the cosine runs from 0 to π/2: a quarter of a wave fits into the film, which answers the pause.

Pause and predict. The uniform start must be built from these cosines. Each of them is zero at the cap, while the start equals 1 right up to it. Will the coefficients all have one sign, or alternate?

PROBLEM 3. Building the uniform start

Find the coefficients Aₙ in 1 = Σ Aₙ cos(kₙz) for 0 ≤ z < 1.

Solution. First show that different shapes are orthogonal. From X″ = −k²X for each shape,

(kₘ² − kₙ²) ∫₀¹ XₘXₙ dz = ∫₀¹ (XₘXₙ″ − XₙXₘ″) dz = [XₘXₙ′ − XₙXₘ′]₀¹ = 0.

The bracket vanishes at both faces by the boundary conditions. For m ≠ n the factor in front is not zero, so the integral is.

For m = n, the identity cos² = (1 + cos 2kₙz)/2 and sin 2kₙ = 0 give ∫₀¹ cos²(kₙz) dz = 1/2.

Multiplying the expansion by cos(kₙz) and integrating then yields

Aₙ = 2 ∫₀¹ cos(kₙz) dz = 2 sin(kₙ)/kₙ = 4(−1)ⁿ/[(2n+1)π].

The signs alternate, since sin kₙ = (−1)ⁿ.

Do these cosines suffice? Extend the start evenly about z = 0 and oddly about z = 1. The result is a square wave of period 4, and its Fourier series contains precisely these cosines. Fourier's theorem for piecewise smooth functions then gives convergence to 1 at each z with 0 ≤ z < 1.

The full profile is therefore

u(z,θ) = Σ 4(−1)ⁿ/[(2n+1)π] · cos[(2n+1)πz/2] · exp[−(2n+1)²π²θ/4].

Pause and predict. You now average this profile over depth. Do the alternating signs survive?

PROBLEM 4. The mean fraction

Average the profile and check the value at t = 0.

Solution. For θ > 0 the exponentials make the series converge uniformly in z, so it may be integrated term by term. Each cosine has the average

∫₀¹ cos(kₙz) dz = sin(kₙ)/kₙ = (−1)ⁿ/kₙ.

This sign meets the equal sign in Aₙ = 2(−1)ⁿ/kₙ. Their product is 2/kₙ² = 8/[π²(2n+1)²], which is positive for every n. The signs do not survive. Restoring θ = Dt/d²,

f(t) = Σ 8/[π²(2n+1)²] · exp[−(2n+1)²π²Dt/(4d²)], n = 0, 1, 2, …

At t = 0 the known sum Σ 1/(2n+1)² = π²/8 gives f = 1: all boron is still in the film.

Pause and predict. The n = 0 term decays most slowly. In units of its decay time, how much faster does the n = 1 term go? Does f equal 1/e after one such decay time?

PROBLEM 5. The late stage

Find the late decay time, bound the terms left out, and find the time needed to reach a small target fraction.

Solution. Define

τ = 4d²/(π²D).

The exponent of term n is −(2n+1)²t/τ, so the n = 1 term decays nine times as fast as the n = 0 term. Write

f(t) = (8/π²) e^(−t/τ) · [1 + r(t)],

where r(t) = Σ over n ≥ 1 of exp{−[(2n+1)² − 1]t/τ}/(2n+1)².

For n ≥ 1 the number (2n+1)² − 1 is at least 8. Replacing it by 8 cannot make the sum smaller, and the remaining sum is π²/8 − 1. Hence

0 < r(t) ≤ (π²/8 − 1) e^(−8t/τ).

At t = τ the leading term is 8/(π²e) = 0.298, while 1/e = 0.368. The bound on r there is 7.8 × 10⁻⁵, too small to close the gap. So f is below 1/e after one decay time. The factor 8/π² records the fast early loss from the layer next to the cap.

For a target f* below 8/π², the leading term gives the time

t₁ = τ ln[8/(π²f*)].

The true time is t₁ + τ ln(1 + r), with r taken at the true time. Since ln(1 + r) ≤ r and the bound falls with time, t₁ is early by at most τ(π²/8 − 1)e^(−8t₁/τ).

Pause and predict. Turn to the opposite end, just after the anneal starts. If the film were twice as thick, would the boron lost per area in the first moments double, halve or stay the same?

PROBLEM 6. The early stage

Find the leading behaviour of the lost fraction 1 − f as t → 0.

Solution. For θ > 0, differentiate the series for f term by term. The factor (2n+1)² cancels:

df/dθ = −2 Σ exp[−(2n+1)²π²θ/4].

Set s = π²θ/4 and y = (2n+1)√s. Successive values of y lie 2√s apart, and the first lies at √s, in the middle of the first interval. So 2√s Σ exp(−y²) is a midpoint sum for the integral of exp(−y²) from 0 to ∞. As s → 0 it tends to √π/2. Therefore, to leading order,

Σ exp[−(2n+1)²s] → √π/(4√s) = 1/[2√(πθ)], and df/dθ → −1/√(πθ).

Integrating from θ = 0, where f = 1,

1 − f → 2√(θ/π) = (2/d) √(Dt/π).

The boron lost per area is c₀d(1 − f) → 2c₀√(Dt/π). The thickness has dropped out, so the early loss per area stays the same in a thicker film. To this order, the blocked face plays no part.

Pause and predict. Early loss follows √t, late content follows an exponential. Suppose a late anneal leaves the fraction f. Does doubling its time leave f²?

PROBLEM 7. Planning anneals for a 20 nm test film

A 20 nm CoFeB test film is made for depth profiling. Take an assumed diffusion coefficient D = 10⁻¹⁵ cm²/s, so that all times below belong to the model. Predict the boron profile after anneals of 300 s, 1800 s and 3600 s, and the time that leaves a mean fraction of 0.05.

Solution. The late decay time is

τ = 4d²/(π²D) = 1620 s.

The series for u and f give these fractions of the starting concentration:

After 300 s: MgO face 0.980, middle 0.803, film mean 0.691.
After 1800 s: MgO face 0.419, middle 0.297, film mean 0.267.
After 3600 s: MgO face 0.138, middle 0.0977, film mean 0.0880.

At the cap face u = 0 in each case.

Check the shortest anneal against Problem 6. The square-root law gives a lost fraction of 0.309, and the series gives 0.309.

Check the middle anneal against Problem 5. The leading term gives a mean of 0.267, and the bound on r is 3.2 × 10⁻⁵. The profile has settled into its quarter wave: the ratio of middle to MgO face is 0.707, against cos(π/4) = 0.707. The ratio of mean to MgO face is 0.637, against 2/π = 0.637.

Now the pause. With the leading term alone, f(t) = (8/π²)e^(−t/τ), so

f(2t) = (8/π²)e^(−2t/τ) = (π²/8) f(t)².

Doubling the time leaves more than f², by the factor π²/8. For the last two anneals, f(t)² is 0.0713 and f(2t) is 0.0880.

For the target mean of 0.05,

t₁ = τ ln[8/(π²f*)] = 4520 s,

which is early by at most 7.9 × 10⁻⁸ s within the model.

Pause and predict. In practice D is the unknown. You have two late depth profiles, and their signal is proportional to concentration with an unknown common factor. Can you still find D?

PROBLEM 8. Reading D from two depth profiles

Two pieces of the same 20 nm film are annealed at one temperature for 1800 s and 3600 s. Integrating their boron profiles and dividing by the integral for an unannealed piece gives the made-up readings f₁ = 0.36 and f₂ = 0.16. Find D, and test whether the readings fit the ideal sink.

Solution. Call the times t₁ and t₂. In the late stage the prefactor 8/π² cancels from the ratio, f₁/f₂ = exp[(t₂ − t₁)/τ]. Hence

τ = (t₂ − t₁)/ln(f₁/f₂) = 2220 s,

D = 4d²/(π²τ) = 4d² ln(f₁/f₂)/[π²(t₂ − t₁)] = 7.30 × 10⁻¹⁶ cm²/s.

A common signal factor cancels from f₁/f₂ as well. So D can be found without the unannealed piece, which answers the pause.

The unannealed piece buys a separate test. Here t₂ = 2t₁, and Problem 7 requires f₁²/f₂ = 8/π². The readings give 0.810, and the model demands 0.811.

The late form was assumed in finding D, so put D back into the full series. It returns 0.360 and 0.160 for the two means, against the readings 0.36 and 0.16. The two readings are thus consistent with a blocked MgO face, an ideal cap sink, a uniform start and a single constant D.